# Adiabatic and Isothermal Bulk Modulus of Copper: a program that tests the result

```python
# Result under test: K_S / K_T = 1 + alpha * gamma * T
# K_S, K_T : adiabatic and isothermal bulk modulus (Pa)
# alpha    : volumetric thermal expansion (1/K)
# gamma    : Grueneisen parameter V (dP/dU) at constant V
# T        : absolute temperature (K)
# A model free energy F(V,T) supplies every quantity from its definition.
# The model is copper-like in scale but is not a calculation of copper.
import numpy as np
import sympy as sp
from scipy.constants import R
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfcx

molar_volume = 7.1e-6  # m^3/mol, rough value for copper

# Model: v = V/molar_volume; s scales all volume dependence of thermal terms.
v, t, s = sp.symbols("v t s", real=True)
k_static, k_prime = 145e9, 5.5
F = k_static * molar_volume * v / k_prime * (
    v**(-k_prime) / (k_prime - 1) + 1)
for weight, theta_ref, mode_gamma in ((1, 180.0, 2.4), (2, 280.0, 1.7)):
    theta = theta_ref * v**(-mode_gamma * s)
    F += weight * R * (theta / 2 + t * sp.log(1 - sp.exp(-theta / t)))
F += -0.5 * 7e-4 * v**(0.9 * s) * t**2
pressure = sp.lambdify((v, t, s), -sp.diff(F, v) / molar_volume, "numpy")
entropy = sp.lambdify((v, t, s), -sp.diff(F, t), "numpy")
energy = sp.lambdify((v, t, s), F - t * sp.diff(F, t), "numpy")


def measure(temp, scale, p0=0.0):
    """Response coefficients from finite differences of the model."""
    def volume_at(temp_now):
        return brentq(lambda x: pressure(x, temp_now, scale) - p0,
                      0.93, 1.10, xtol=1e-15)

    h, dt = 1e-4, 0.05
    v0 = volume_at(temp)
    s0 = entropy(v0, temp, scale)
    va, vb = v0 * (1 - h), v0 * (1 + h)

    def isentrope_temperature(x):
        return brentq(lambda y: entropy(x, y, scale) - s0,
                      temp - 5, temp + 5, xtol=1e-12)

    ta, tb = isentrope_temperature(va), isentrope_temperature(vb)
    kt = (pressure(va, temp, scale) - pressure(vb, temp, scale)) / (2 * h)
    ks = (pressure(va, ta, scale) - pressure(vb, tb, scale)) / (2 * h)
    t1, t2 = temp - dt, temp + dt
    v1, v2 = volume_at(t1), volume_at(t2)
    alpha_m = (v2 - v1) / (2 * dt * v0)
    dp = pressure(v0, t2, scale) - pressure(v0, t1, scale)
    du = energy(v0, t2, scale) - energy(v0, t1, scale)
    gamma_m = v0 * molar_volume * dp / du
    cv = du / (2 * dt)
    cp = temp * (entropy(v2, t2, scale)
                 - entropy(v1, t1, scale)) / (2 * dt)
    return dict(kt=kt, ks=ks, alpha=alpha_m, gamma=gamma_m, cv=cv, cp=cp,
                dpdt=dp / (2 * dt), dtdlnv=(tb - ta) / (2 * h))


print("MODEL TEST (not real copper)")
for name, temp, scale in (("300 K", 300.0, 1.0), ("100 K", 100.0, 1.0),
                          ("300 K, reversed", 300.0, -1.0),
                          ("300 K, no volume dependence", 300.0, 0.0)):
    m = measure(temp, scale)
    direct = m["ks"] / m["kt"] - 1
    formula = m["alpha"] * m["gamma"] * temp
    assert abs(direct - formula) < 1e-4 * abs(formula) + 1e-8
    assert abs(m["cp"] / m["cv"] - 1 - direct) < 1e-4 * abs(direct) + 1e-8
    assert abs(m["dpdt"] - m["alpha"] * m["kt"]) < 1e-4 * abs(m["dpdt"]) + 1
    slope = -m["gamma"] * temp
    assert abs(m["dtdlnv"] - slope) < 1e-4 * abs(slope) + 1e-6
    if scale == 0:
        assert abs(direct) < 1e-8 and abs(m["alpha"]) < 1e-10
    else:
        assert direct > 0 and m["alpha"] * scale > 0
    print(f"{name}: alpha = {m['alpha']*1e6:.3f} 1e-6/K,"
          f" gamma = {m['gamma']:.4f}")
    print(f"  excess from isentrope = {abs(direct)*100:.5f} %,"
          f" from formula = {abs(formula)*100:.5f} %")

# Worked example: copper with the stated expansion and Grueneisen parameter.
alpha, gamma, temp = 5e-5, 2.0, 300.0
kt = 140e9             # Pa, rough
excess = alpha * gamma * temp
ks = kt * (1 + excess)
assert abs(excess - 0.03) < 1e-12
step = 100e6           # Pa, adiabatic pressure step
compression = step / ks
warming = gamma * temp * compression
print("COPPER EXAMPLE")
print(f"alpha = {alpha:.1e} 1/K, gamma = {gamma:.1f}, T = {temp:.0f} K")
print(f"K_S/K_T = {1+excess:.4f}, excess = {excess*100:.2f} %")
print(f"K_T (rough input) = {kt/1e9:.1f} GPa")
print(f"K_S = {ks/1e9:.1f} GPa, K_S - K_T = {(ks-kt)/1e9:.1f} GPa")
print(f"pressure step = {step/1e6:.0f} MPa")
print(f"relative volume decrease = {compression*100:.4f} %")
print(f"adiabatic warming = {warming:.3f} K")
print(f"isothermal part of step = {kt*compression/1e6:.2f} MPa")
print(f"thermal part of step = {alpha*kt*warming/1e6:.2f} MPa")

print("LIMITS")
for hot in (400.0, 700.0):
    print(f"excess at {hot:.0f} K, fixed alpha and gamma ="
          f" {alpha*gamma*hot*100:.1f} %")

# Debye heat capacity tests whether the rounded inputs fit together.
theta_debye = 320.0    # K, rough
x_debye = theta_debye / temp
integral = quad(lambda x: x**4 * np.exp(-x) / (-np.expm1(-x))**2,
                0, x_debye)[0]
cv_debye = 9 * R * integral / x_debye**3
cv_implied = alpha * kt * molar_volume / gamma
gamma_debye = alpha * kt * molar_volume / cv_debye
excess_debye = alpha * gamma_debye * temp
assert abs(excess_debye - excess) < 0.005
print(f"molar volume (rough) = {molar_volume*1e6:.1f} cm3/mol")
print(f"Debye temperature (rough) = {theta_debye:.0f} K")
print(f"C_V implied by inputs = {cv_implied:.2f} J/(mol K)")
print(f"C_V from Debye model = {cv_debye:.2f} J/(mol K)")
print(f"gamma from Debye C_V = {gamma_debye:.2f}")
print(f"excess from Debye C_V = {excess_debye*100:.2f} %")

# Effect of built-in hydrostatic tension in the test model.
tension = 200e6
free, stretched = measure(temp, 1.0), measure(temp, 1.0, -tension)
stress_shift = stretched["kt"] / free["kt"] - 1
assert stress_shift < 0 and abs(stress_shift) < excess
print(f"hydrostatic tension = {tension/1e6:.0f} MPa")
print(f"model change of K_T under tension = {stress_shift*100:.2f} %")

# Adiabatic uniaxial loading, solved from strain and entropy balance.
shear = 48e9           # Pa, rough
young_t = 9 * kt * shear / (3 * kt + shear)
young_s = 9 * ks * shear / (3 * ks + shear)
linear_alpha = alpha / 3
heat_cp = alpha * kt / gamma * (1 + excess)  # J/(m^3 K)
uniaxial = np.array([[1.0, -linear_alpha], [0.0, heat_cp / temp]])
stress = 1e6
strain, delta_t = np.linalg.solve(
    uniaxial, [stress / young_t, -linear_alpha * stress])
assert delta_t < 0
assert abs(stress / strain / young_s - 1) < 1e-10
print(f"shear modulus (rough) = {shear/1e9:.0f} GPa")
print(f"Young's modulus: isothermal = {young_t/1e9:.2f} GPa,"
      f" adiabatic = {young_s/1e9:.2f} GPa")
print(f"Young's modulus excess = {(young_s/young_t-1)*100:.2f} %")

# Cooling of a copper film between thick oxide layers; half is simulated.
width, k_ox, c_ox = 100e-9, 1.4, 1.7e6  # m, W/(m K), J/(m^3 K)
dx, cells = 4e-9, 300
dt = 0.25 * dx**2 * c_ox / k_ox
oxide, copper, elapsed = np.zeros(cells), 1.0, 0.0
while copper > 0.5:
    flux = np.empty(cells + 1)
    flux[0] = 2 * k_ox * (copper - oxide[0]) / dx
    flux[1:-1] = k_ox * (oxide[:-1] - oxide[1:]) / dx
    flux[-1] = 0.0
    copper -= dt * flux[0] / (heat_cp * width / 2)
    oxide += dt * (flux[:-1] - flux[1:]) / (c_ox * dx)
    elapsed += dt
rate_root = 2 * np.sqrt(k_ox * c_ox) / (heat_cp * width)
half_time = (brentq(lambda x: erfcx(x) - 0.5, 0.1, 2) / rate_root)**2
assert abs(elapsed / half_time - 1) < 0.03  # finite cell size
print(f"copper film thickness = {width*1e9:.0f} nm")
print(f"oxide conductivity (rough) = {k_ox:.1f} W/(m K)")
print(f"oxide heat capacity (rough) = {c_ox/1e6:.1f} MJ/(m3 K)")
print(f"copper heat capacity from inputs = {heat_cp/1e6:.2f} MJ/(m3 K)")
print(f"half-cooling time: simulated = {elapsed*1e9:.1f} ns,"
      f" analytic = {half_time*1e9:.1f} ns")
print(f"frequency scale 1/(2 pi time) = {1/(2*np.pi*elapsed)/1e6:.0f} MHz")
print("done: every assertion held")
```

Output:

```
MODEL TEST (not real copper)
300 K: alpha = 46.965 1e-6/K, gamma = 1.9304
  excess from isentrope = 2.71987 %, from formula = 2.71987 %
100 K: alpha = 30.630 1e-6/K, gamma = 1.9851
  excess from isentrope = 0.60805 %, from formula = 0.60805 %
300 K, reversed: alpha = -42.347 1e-6/K, gamma = -1.9304
  excess from isentrope = 2.45243 %, from formula = 2.45243 %
300 K, no volume dependence: alpha = 0.000 1e-6/K, gamma = 0.0000
  excess from isentrope = 0.00000 %, from formula = 0.00000 %
COPPER EXAMPLE
alpha = 5.0e-05 1/K, gamma = 2.0, T = 300 K
K_S/K_T = 1.0300, excess = 3.00 %
K_T (rough input) = 140.0 GPa
K_S = 144.2 GPa, K_S - K_T = 4.2 GPa
pressure step = 100 MPa
relative volume decrease = 0.0693 %
adiabatic warming = 0.416 K
isothermal part of step = 97.09 MPa
thermal part of step = 2.91 MPa
LIMITS
excess at 400 K, fixed alpha and gamma = 4.0 %
excess at 700 K, fixed alpha and gamma = 7.0 %
molar volume (rough) = 7.1 cm3/mol
Debye temperature (rough) = 320 K
C_V implied by inputs = 24.85 J/(mol K)
C_V from Debye model = 23.58 J/(mol K)
gamma from Debye C_V = 2.11
excess from Debye C_V = 3.16 %
hydrostatic tension = 200 MPa
model change of K_T under tension = -0.80 %
shear modulus (rough) = 48 GPa
Young's modulus: isothermal = 129.23 GPa, adiabatic = 129.62 GPa
Young's modulus excess = 0.30 %
copper film thickness = 100 nm
oxide conductivity (rough) = 1.4 W/(m K)
oxide heat capacity (rough) = 1.7 MJ/(m3 K)
copper heat capacity from inputs = 3.60 MJ/(m3 K)
half-cooling time: simulated = 8.1 ns, analytic = 8.1 ns
frequency scale 1/(2 pi time) = 20 MHz
done: every assertion held
```
